# Self-Consistent Shifted-Bk Dressing as a Symmetric Low-Rank Update

## Result and conventions

Divide the determinants into a selected, or internal, set $i,j$ and an external set $\alpha$. The Hamiltonian is real and symmetric. $A$ is its internal block, $B_{i\alpha}=H_{i\alpha}$ the coupling, and $D_\alpha=H_{\alpha\alpha}$ the external diagonal. For a unit internal vector $c$ define

$$
\varepsilon=c^TAc,\qquad
y_\alpha=\frac{(B^Tc)_\alpha}{\varepsilon-D_\alpha},\qquad
\delta=By,\qquad e_2=c^T\delta .
\tag{1}
$$

The self-consistent shifted-Bk equation is

$$
Ac+\delta(c)=Ec,\qquad E=\varepsilon+e_2 .
\tag{2}
$$

For any vector $u$ with $u^Tc\ne0$, its solutions are the self-consistent eigenvectors, $(A+\Delta_u)c=Ec$, of a matrix dressed by

$$
\Delta_u=\frac{\delta u^T+u\delta^T}{u^Tc}
-\frac{e_2\,uu^T}{(u^Tc)^2}.
\tag{3}
$$

This update is symmetric and has rank at most two. It is rebuilt from each new $c$, so the internal coefficients respond to the external ones.

"Shifted" means here that the denominators contain the internal expectation value $\varepsilon$ and not the total energy $E$. One nondegenerate state is followed, and $\varepsilon<D_\alpha$ is required for all external determinants. A denominator near zero signals an intruder, which should be moved into the internal set.

## From exact partitioning to the shifted equation

Let $z$ be the exact external coefficient vector and $H_{\rm ext}$ the complete external block. The two block rows of the eigenvalue equation are

$$
Ac+Bz=Ec,\qquad B^Tc+H_{\rm ext}z=Ez .
$$

If $E-H_{\rm ext}$ is invertible, the second row gives $z=(E-H_{\rm ext})^{-1}B^Tc$. Substitution in the first gives

$$
\left[A+B(E-H_{\rm ext})^{-1}B^T\right]c=Ec .
$$

Bare Bk replaces $H_{\rm ext}$ by its diagonal $D$, which discards the couplings between external determinants. Shifted Bk also replaces $E$ in the denominators by $\varepsilon(c)$. Then $z$ becomes $y$, and

$$
\delta=Wc,\qquad W(\varepsilon)=B(\varepsilon-D)^{-1}B^T .
\tag{4}
$$

Multiplying (2) from the left by $c^T$ and using $c^Tc=1$ gives $E=\varepsilon+e_2$. Written out,

$$
e_2=\sum_\alpha\frac{(B^Tc)_\alpha^2}{\varepsilon-D_\alpha}\le0,
$$

which is the Epstein–Nesbet second-order sum evaluated with the relaxed vector.

The shift can also be seen in a larger matrix,

$$
M(s)=\begin{pmatrix}A&B\\B^T&D+s\end{pmatrix}.
$$

Its lower row gives external coefficients $(B^Tc)_\alpha/(E-D_\alpha-s)$. For $s=e_2$ the denominator is $E-e_2-D_\alpha=\varepsilon-D_\alpha$, so (2) is an eigenvalue equation of $M(e_2)$. Bare Bk is $M(0)$. The shifted method therefore lowers all external diagonals by $|e_2|$, with $e_2$ found self-consistently.

## Construction of the update

The full dressing $W$ is already symmetric, but its rank can be as large as the internal dimension. Equation (2) needs only its action on $c$. Seek a symmetric matrix built from $\delta$ and a chosen $u$:

$$
X=a(\delta u^T+u\delta^T)+b\,uu^T .
$$

Acting on $c$,

$$
Xc=a(u^Tc)\,\delta+\left[a\,e_2+b(u^Tc)\right]u .
$$

The result equals $\delta$ if $a=1/(u^Tc)$ and $b=-e_2/(u^Tc)^2$, which is (3). Since $\Delta_uc=\delta$ for every allowed $u$, all choices share the solutions of (2). They differ in the other eigenvectors and in the convergence of the iteration. Those other eigenvectors lack the proper dressing of excited states, because $\delta$ was computed for one state.

**Choice $u=c$.** Write $\delta=e_2c+\delta_\perp$ with $c^T\delta_\perp=0$. Then

$$
\Delta_c=e_2cc^T+\delta_\perp c^T+c\,\delta_\perp^T .
$$

In an orthonormal basis whose first vector is $c$, any symmetric $X$ with $Xc=\delta$ has the form

$$
X=\begin{pmatrix}e_2&\delta_\perp^T\\ \delta_\perp&Y\end{pmatrix},\qquad
\|X\|_F^2=e_2^2+2\|\delta_\perp\|^2+\|Y\|_F^2 .
$$

The Frobenius norm is least for $Y=0$, which is $\Delta_c$. In the plane of $c$ and $\delta_\perp$ the characteristic equation is $\mu^2-e_2\mu-\|\delta_\perp\|^2=0$, so

$$
\mu_\pm=\tfrac12\left[e_2\pm\sqrt{e_2^2+4\|\delta_\perp\|^2}\right].
$$

For $\delta_\perp\ne0$ one eigenvalue is positive, although $W$ has none.

**Choice $u=$ reference determinant.** With $u$ the unit vector of determinant 0 and $i\ne0$, (3) becomes

$$
\Delta_{0i}=\Delta_{i0}=\frac{\delta_i}{c_0},\qquad
\Delta_{00}=\frac{2\delta_0}{c_0}-\frac{e_2}{c_0^2}
=\frac{\delta_0}{c_0}-\sum_{i\ne0}\frac{\delta_ic_i}{c_0^2}.
$$

The last form follows from $e_2=\delta_0c_0+\sum_{i\ne0}\delta_ic_i$. One row and one column are dressed. When the reference coefficient is small, the solution is unchanged, but the positive term $-e_2/c_0^2$ becomes large and the iteration described below converges slowly.

**Choice $u=\delta$.** Now $u^Tc=e_2$, and the terms of (3) combine as $2\delta\delta^T/e_2-\delta\delta^T/e_2$:

$$
\Delta_\delta=R=\frac{\delta\delta^T}{e_2}.
\tag{5}
$$

This update has rank one. If $e_2=0$, the sum for $e_2$ shows that $B^Tc=0$; then $\delta=0$ and no dressing is needed. A small $e_2$ does no harm either: $\|\delta\|^2=c^TW^2c\le\|W\||e_2|$, so $\|R\|\le\|W\|$ in the spectral norm.

## Which root is obtained

Because $\varepsilon<D_\alpha$, $W$ is negative semidefinite. The Cauchy–Schwarz inequality for $-W$ gives, for any internal vector $x$,

$$
(x^T\delta)^2=(x^TWc)^2\le(x^TWx)\,e_2 .
$$

Dividing by $e_2<0$ reverses the inequality, so $x^TRx\ge x^TWx$. Thus $W\le R\le0$ as quadratic forms.

Suppose that $c$ is the nondegenerate ground state of $A+W$ with $\varepsilon$ frozen at its converged value. The lowest eigenvalue of $A+R$ cannot lie below that of $A+W$, which is $E$. Since $E$ is also an eigenvalue of $A+R$, it is the lowest. For $u=c$, the dressed matrix separates into $E$ on $c$ and $PAP$ on the complement, where $P=1-cc^T$. There $PAP\ge P(A+W)P>E$, so $c$ is again the ground state. The result extends to every allowed $u$, including the reference choice. With $s=x^Tu/u^Tc$, (3) gives $x^T\Delta_ux=2s\,x^T\delta-e_2s^2$. Since $e_2<0$, this is least at $s=x^T\delta/e_2$, where it equals $x^TRx$. Hence $W\le R\le\Delta_u$, and $E$ is the lowest eigenvalue of $A+\Delta_u$ by the same reasoning as for $R$. Selecting the eigenvector by overlap with the previous $c$ avoids assuming that the target is the lowest root.

The same condition orders the shifted and bare energies. The external block of $M(e_2)-E$ is $D-\varepsilon>0$, and eliminating it leaves $A+W-E\ge0$. Hence $M(e_2)-E$ has no negative eigenvalue, and $E$ is the lowest eigenvalue of $M(e_2)$. As $M(e_2)\le M(0)$, the shifted energy is not above the bare one.

## Energy of relaxation

Let $E_k,v_k$ be the eigenpairs of $A$, with ground state $c_0=v_0$ (here a vector), and let $\delta^{(0)}$ be $\delta$ evaluated at $c_0$. The unrelaxed second-order energy is $E_0+e_2^{(0)}$. Scale $B$ by a small $\lambda$, so that $\delta^{(0)}$ is of order $\lambda^2$. With $c=c_0+x$ and $x\perp c_0$ at leading order, the projection of (2) is $(A-E_0)x+\delta^{(0)}_\perp=0$, hence

$$
x=-\sum_{k>0}v_k\frac{v_k^T\delta^{(0)}}{E_k-E_0}.
$$

Define $S=\sum_{k>0}(v_k^T\delta^{(0)})^2/(E_k-E_0)$. The internal energy rises by $x^T(A-E_0)x=S$. The external energy changes by $2x^T\delta^{(0)}=-2S$. Changes in the denominators and in the norm enter at order $\lambda^6$. Therefore

$$
E-E_0-e_2^{(0)}=-S+O(\lambda^6),\qquad S=O(\lambda^4).
\tag{6}
$$

The internal vector gives up some of its own energy to couple more strongly to the external space. With a single internal determinant there is nothing to relax, $S=0$, and the unrelaxed energy is recovered.

## Iteration and its convergence

An implementation repeats these operations:

1. Normalize $c$ and form $\varepsilon=c^TAc$.
2. For each external determinant compute $(B^Tc)_\alpha$ and $y_\alpha$, and add $H_{i\alpha}y_\alpha$ to $\delta_i$. $B$ need not be stored.
3. Form $E=\varepsilon+e_2$. Stop if $\|Ac+\delta-Ec\|$ is below the threshold.
4. Find the eigenvector of $A+\Delta_u$ with the largest overlap with $c$, and return to 1.

In an iterative eigensolver the update acts on a trial vector $x$ through two scalar products:

$$
\Delta_ux=\frac{u^Tx}{u^Tc}\,\delta+
\left[\frac{\delta^Tx}{u^Tc}-\frac{e_2\,u^Tx}{(u^Tc)^2}\right]u .
$$

To find the local convergence rate, let $c$ denote the solution, $c+x$ the input of a cycle and $c+x'$ its output, with $x,x'\perp c$ to first order. Since $\Delta_u$ built from the input maps the input to its own $\delta$, the cycle satisfies

$$
(A+\Delta_u)(x'-x)+A(c+x)+\delta(c+x)=E'(c+x').
$$

The change of $\delta$ has two parts, one from $c$ and one from $\varepsilon$. Equation (2) gives $Ac=\varepsilon c-\delta_\perp$, so $d\varepsilon=2x^TAc=-2\delta_\perp^Tx$. Also $(dW/d\varepsilon)c=-g$ with $g=B(\varepsilon-D)^{-2}B^Tc$. Hence $d\delta=Wx+2g(\delta_\perp^Tx)$. Subtracting (2) and projecting with $P$ gives

$$
P(A+\Delta_u-E)P\,x'=P(\Delta_u-W)x-2Pg\,(\delta_\perp^Tx).
\tag{7}
$$

The variation of $\Delta_u$ itself multiplies $x'-x$ and is of second order. The iteration converges locally if the spectral radius of the map $x\to x'$ is below one.

Without the last term, the denominator feedback, more can be said. On the complement of $c$ put

$$
L_u=P(A+\Delta_u-E)P,\quad N_u=P(\Delta_u-W)P,\quad G=L_u-N_u=P(A+W-E)P .
$$

The ground-state condition is $G>0$. For $u=c$, $N_c=-PWP\ge0$; for $u=\delta$, $N_\delta=P(R-W)P\ge0$. For any other $u$, $N_u\ge0$ follows from $\Delta_u\ge W$. In all cases $L_u=G+N_u>0$, and the eigenvalues of $L_u^{-1}N_u$ lie in $[0,1)$. The largest is

$$
\rho_u=1-\min_{x\perp c}\frac{x^TGx}{x^TL_ux}.
$$

Because $R\le\Delta_u$, $L_\delta\le L_u$, and it follows that $\rho_\delta\le\rho_u$ for every allowed $u$. The rank-one update contracts at least as fast in this frozen-denominator approximation. The full rate requires (7).

## Limits of the method

**The energy is not stationary.** Consider $F(c)=\varepsilon+e_2$ on the unit sphere. Using $c^T(dW/d\varepsilon)c=-\|y\|^2$,

$$
dF=(1-\|y\|^2)\,d\varepsilon+2\delta_\perp^Tx
=2\|y\|^2\,\delta_\perp^Tx .
\tag{8}
$$

An error in $c$ therefore enters the energy at first order, with a factor $\|y\|^2$. Response properties also need more than a derivative at fixed $c$.

**The energy is not an upper bound.** Take one internal determinant and one external determinant at height $\Gamma>0$ with coupling $v\neq0$. The exact correlation energy satisfies $e=-v^2/(\Gamma+|e|)$, while the shifted result is $-v^2/\Gamma$, which is lower.

**Additivity is limited.** For $N$ noninteracting copies of this two-level system, with the product of lower levels as the single internal determinant, $N$ external determinants couple to it, each at height $\Gamma$. Shifted Bk gives $-Nv^2/\Gamma$, which is additive. Bare Bk gives $e=Nv^2/(e-\Gamma)$, or

$$
e=\tfrac12\left[\Gamma-\sqrt{\Gamma^2+4Nv^2}\right],
$$

which grows in magnitude only as $\sqrt N$ for large $N$.

With several internal determinants per fragment the shifted form loses this property in general. Let fragment $P$ be excited to $\alpha$ while fragment $Q$ is in determinant $J$. The denominator is $\varepsilon_P-D_\alpha+(\varepsilon_Q-H_{JJ})$. The bracket depends on $J$ and does not vanish in general, so the amplitude is not the product of $y_\alpha$ and $c_J$. In a three-level model fragment with diagonal elements $0,\ 1,\ 2.5$ and couplings $H_{01}=0.3$, $H_{02}=0.2$, $H_{12}=0.1$, the pair energy minus twice the fragment energy was zero to the printed digits for shifted Bk and 0.0127 model energy units for bare Bk with one internal level. With two internal levels per fragment the differences were 0.00106 and 0.00112. The advantage of the shift had nearly gone in that case. The size of the defect depends on the couplings and on the internal basis: the bracket matters only when $c$ has weight on determinants $J$ whose $H_{JJ}$ differs from $\varepsilon_Q$, so it is small when one internal function with $H_{JJ}\approx\varepsilon_Q$ dominates each fragment.

## Worked example: a six-site Hubbard chain

The open chain has three electrons of each spin, hopping $t$ and on-site repulsion $U=3t$. Determinants are built from the eigenorbitals of the hopping matrix. Starting from the lowest-orbital determinant, those with $|y_\alpha|>0.08$ were added repeatedly until none remained, with $y_\alpha$ computed each time from the undressed ground state of the current $A$. This leaves 18 internal and 382 external determinants. The smallest $D_\alpha-\varepsilon$ at the solution is $1.78t$, so there is no intruder.

The undressed energy is $E_0=-3.3952t$ and the unrelaxed correction is $-0.2383t$, which add to $-3.6335t$. After relaxation,

$$
E=\varepsilon+e_2=(-3.3768-0.2720)t=-3.6489t,
$$

where the last digit reflects rounding of the terms. A separate scalar root search for $s$ in $M(s)$ gives the same $e_2$.

The internal energy has risen by $0.0184t$ and the external part has fallen by $0.0338t$. The leading terms behind (6), $S=0.0119t$ and $2S=0.0238t$, are both well below these values, so higher orders matter at this coupling. The net gain is $0.0154t$; the leading estimate $S$ is 22% smaller. When $B$ is scaled by 0.1 and then 0.05, the relative deviation from (6) falls from $2.10\times10^{-3}$ to $5.24\times10^{-4}$. This factor of four is what a correction of relative order $\lambda^2$ requires.

Full CI, which solves this finite model completely, gives $-3.7161t$. Relative to it, the errors are $0.321t$ for $E_0$, $0.083t$ for the unrelaxed sum, $0.077t$ for bare Bk and $0.067t$ for shifted Bk. Relaxation thus removes about a fifth of the error left by the unrelaxed sum. The rest includes the neglected external–external couplings, which no relaxation of $c$ restores.

The spectral radii from (7) are 0.297 for $u=\delta$, 0.321 for $u=c$ and 0.336 for the reference choice. Reaching a residual of $10^{-12}t$ took 22, 23 and 24 diagonalizations. The choice of $u$ therefore matters little here. All three dressed matrices have the target as their lowest root, but their second roots, near $-1.34t$ to $-1.36t$, differ from the $-1.74t$ of $A+W$.

Finally, $\|y\|^2=0.0387$ and $\|\delta_\perp\|=0.2955t$ give a slope of $2(0.0387)(0.2955t)=0.0229t$ along the unit vector of $\delta_\perp$. A finite difference of $F$ confirms (8). The remaining values are in the numerical output.

## Computed results

```
Sites, electrons per spin: 6, 3
Interaction U: 3.0 t
Selection threshold on |amplitude|: 0.08
Determinants total, internal, external: 400, 18, 382
Reference determinant energy: -2.487918 t
Undressed selected CI energy E0: -3.395234 t
Unrelaxed second-order correction: -0.238270 t
Unrelaxed total E0+PT2: -3.633504 t
First dressed diagonalization (u=c): -3.644783 t
Relaxed internal expectation eps: -3.376832 t
Relaxed external correction e2: -0.272039 t
Self-consistent shifted-Bk energy: -3.648871 t
Shift from scalar root search: -0.272039 t
Bare-Bk energy: -3.639161 t
Full CI energy: -3.716067 t
Error of E0: +0.320834 t
Error of E0+PT2: +0.082564 t
Error of shifted Bk: +0.067197 t
Error of bare Bk: +0.076907 t
Actual relaxation energy: -0.015367 t
Leading relaxation estimate: -0.011913 t
Relative estimate error, coupling x0.1, x0.05: 2.099e-03, 5.238e-04
Reference coefficient before, after: 0.889505, 0.874770
Overlap of internal vectors: 0.997884
External squared norm, internal norm 1: 0.038686
Smallest D-eps: 1.778997 t
Norm of delta_perp: 0.295450 t
Nonzero eigenvalues of Delta_c: -0.461276, 0.189238 t
Second root with full W: -1.743718 t
u=c: lowest two roots -3.648871, -1.359734 t
u=c: Frobenius norm 0.498585 t
u=c: diagonalizations to 1e-12 t residual: 23
u=c: spectral radius frozen, full: 0.317621, 0.321446
u=c: observed residual factor per step: 0.3167
u=reference: lowest two roots -3.648871, -1.338891 t
u=reference: Frobenius norm 0.598563 t
u=reference: diagonalizations to 1e-12 t residual: 24
u=reference: spectral radius frozen, full: 0.332038, 0.335954
u=reference: observed residual factor per step: 0.3298
u=delta: lowest two roots -3.648871, -1.359752 t
u=delta: Frobenius norm 0.592916 t
u=delta: diagonalizations to 1e-12 t residual: 22
u=delta: spectral radius frozen, full: 0.293822, 0.296990
u=delta: observed residual factor per step: 0.2925
Energy slope along delta_perp, numerical: 0.022859 t
Energy slope along delta_perp, formula: 0.022859 t
Fragments, 1 internal level(s), pair minus twice one: shifted +0.000000, bare +0.012723 (model energy unit)
Fragments, 2 internal level(s), pair minus twice one: shifted +0.001058, bare +0.001123 (model energy unit)
```
